# Why Helium Slowed Elastically in Gold Loses Direction Before Energy: verification in Python

```python
"""
Result under test: an atom of mass M1 slowed only by elastic collisions with
free resting atoms of mass M2 = A*M1 (A > 1) passes through
    R = L / lambda1,    A/2 <= R <= (1+A)^2/(2A),
directional relaxation lengths per energy e-folding, for any scattering law.
  L       = E/(N S)      energy e-folding length, S = stopping cross section
  lambda1 = 1/(N sigma1) relaxation length, sigma1 = integral (1-cos psi) dsigma
  psi     = laboratory scattering angle, N = atomic density
  x       = T/E, fraction of the energy lost in one collision
Leading-order consequences for large R, compared with random walks: mean
direction cosine exp(-int ds/lambda1) and mean square displacement
2 int lambda1 ds. The relative error of the cosine law grows with path: at the
second mark below, the exact mean cosine of this model is 0.0128, not 0.01.
Energies in eV, lengths in angstrom, cross sections in angstrom^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson, cumulative_trapezoid
from scipy.optimize import brentq

BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
COULOMB = HARTREE * BOHR                      # e^2/(4 pi eps0), eV angstrom
AMU_IN_ME = const.atomic_mass / const.m_e

# Inputs: charges, masses (u), rough normal densities (g/cm^3), energies
Z_HE, M_HE = 2, 4.0026
Z_AU, M_AU, RHO_AU = 79, 196.97, 19.3
Z_AL, M_AL, RHO_AL = 13, 26.98, 2.70
E_START, E_END = 1000.0, 50.0
HISTORIES = 12000


def density(rho, mass):
    """Atoms per cubic angstrom."""
    return rho * const.N_A / mass * 1e-24


N_AU, N_AL = density(RHO_AU, M_AU), density(RHO_AL, M_AL)
A_AU, A_AL = M_AU / M_HE, M_AL / M_HE

# Universal screened Coulomb potential
PHI_C = np.array([0.1818, 0.5099, 0.2802, 0.02817])
PHI_D = np.array([3.2, 0.9423, 0.4029, 0.2016])


def screening_length(z2):
    return 0.8854 * BOHR / (Z_HE**0.23 + z2**0.23)


def potential(r, z2):
    a = screening_length(z2)
    phi = sum(c * np.exp(-d * r / a) for c, d in zip(PHI_C, PHI_D))
    return COULOMB * Z_HE * z2 * phi / r


def gauss_unit(n):
    """Gauss-Legendre nodes and weights on [0, 1]."""
    t, w = np.polynomial.legendre.leggauss(n)
    return (t + 1) / 2, w / 2


T_NODES, T_WEIGHTS = gauss_unit(64)
T_NODES, T_WEIGHTS = T_NODES * np.pi / 2, T_WEIGHTS * np.pi / 2


def cm_angle(b, energy, z2, mass_ratio):
    """Classical centre-of-mass angle for an array of impact parameters."""
    e_cm = energy * mass_ratio / (1 + mass_ratio)
    low = np.full(b.shape, np.log(1e-7))
    high = np.full(b.shape, np.log(50.0))
    for _ in range(60):                       # bisection for closest approach
        mid = (low + high) / 2
        r = np.exp(mid)
        inside = 1 - potential(r, z2) / e_cm - (b / r)**2 < 0
        low, high = np.where(inside, mid, low), np.where(inside, high, mid)
    r_min = np.exp(high)
    u = np.sin(T_NODES)
    radial = (1 - potential(r_min[:, None] / u, z2) / e_cm
              - (b[:, None] * u / r_min[:, None])**2)
    integral = (np.cos(T_NODES) / np.sqrt(radial)) @ T_WEIGHTS
    return np.pi - 2 * b / r_min * integral


def lab_result(theta, mass_ratio):
    """x and cos(psi) by adding the centre-of-mass velocity as a vector."""
    along = (1 + mass_ratio * np.cos(theta)) / (1 + mass_ratio)
    across = mass_ratio * np.sin(theta) / (1 + mass_ratio)
    speed2 = along**2 + across**2
    return 1 - speed2, along / np.sqrt(speed2)


def bounds(mass_ratio):
    return mass_ratio / 2, (1 + mass_ratio)**2 / (2 * mass_ratio)


# --- Kinematic formula, monotonic ratio and bounds
for ratio_m in (A_AU, A_AL, 1.5):
    theta = np.linspace(0.02, np.pi, 400)
    x, cos_psi = lab_result(theta, ratio_m)
    formula = (1 - (1 + ratio_m) * x / 2) / np.sqrt(1 - x)
    assert np.allclose(cos_psi, formula, atol=1e-11)
    turn_per_loss = (1 - cos_psi) / x
    assert np.all(np.diff(turn_per_loss) > 0)
    lo_b, hi_b = bounds(ratio_m)
    assert abs(turn_per_loss[0] / lo_b - 1) < 1e-3
    assert abs(turn_per_loss[-1] / hi_b - 1) < 1e-9

# --- Isotropic centre-of-mass scattering: quadrature against closed form
mu, mu_w = gauss_unit(80)
x, cos_psi = lab_result(np.arccos(2 * mu - 1), A_AU)
R_ISO = (mu_w @ (1 - cos_psi)) / (mu_w @ x)
assert abs(R_ISO / ((1 - 2 / (3 * A_AU)) * bounds(A_AU)[1]) - 1) < 1e-8

# --- Angle integral against Newton's equations for both atoms
B_TEST = 0.2
A_SCR = screening_length(Z_AU)


def newton(_, state):
    sep = state[0:2] - state[2:4]
    r = np.hypot(*sep)
    force = COULOMB * Z_HE * Z_AU * np.sum(
        PHI_C * np.exp(-PHI_D * r / A_SCR) * (1 / r**2 + PHI_D / (A_SCR * r)))
    push = force * sep / r
    return np.concatenate([state[4:8], push, -push / A_AU])


v_in = np.sqrt(2 * E_START)                   # helium mass is the mass unit
orbit = solve_ivp(newton, (0, 30 / v_in),
                  [-15, B_TEST, 0, 0, v_in, 0, 0, 0],
                  method="DOP853", rtol=1e-10, atol=1e-11)
v_out = orbit.y[4:6, -1]
theta_test = cm_angle(np.array([B_TEST]), E_START, Z_AU, A_AU)
x_test, cos_test = lab_result(theta_test, A_AU)
assert abs(v_out[0] / np.hypot(*v_out) - cos_test[0]) < 1e-5
assert abs(1 - v_out @ v_out / v_in**2 - x_test[0]) < 1e-6

# --- Stopping and transport cross sections by quadrature
Y_NODES, Y_WEIGHTS = gauss_unit(80)


def cross_sections(energy, z2, mass_ratio, n_atoms, reach=1.0):
    """S and sigma1; reach scales the largest impact parameter."""
    b_max = reach * n_atoms**(-1 / 3) / np.sqrt(np.pi)
    b = b_max * Y_NODES**2
    area = 2 * np.pi * b * 2 * b_max * Y_NODES * Y_WEIGHTS
    loss, cosine = lab_result(cm_angle(b, energy, z2, mass_ratio), mass_ratio)
    return energy * (area @ loss), area @ (1 - cosine)


def electronic(energy):
    """Lindhard-Scharff electronic stopping of helium in gold."""
    speed = np.sqrt(2 * energy / HARTREE / (M_HE * AMU_IN_ME))
    return (8 * np.pi * COULOMB * BOHR * Z_HE**(7 / 6) * Z_AU
            / (Z_HE**(2 / 3) + Z_AU**(2 / 3))**1.5 * speed)


U = np.linspace(0, np.log(E_START / E_END), 121)
ENERGY = E_START * np.exp(-U)
S_N, SIGMA1 = np.array(
    [cross_sections(e, Z_AU, A_AU, N_AU) for e in ENERGY]).T
LAMBDA1 = 1 / (N_AU * SIGMA1)
L_E = ENERGY / (N_AU * S_N)
R_U = L_E / LAMBDA1
assert np.all((R_U > bounds(A_AU)[0]) & (R_U < bounds(A_AU)[1]))
S_AL, SIG_AL = cross_sections(E_START, Z_AL, A_AL, N_AL)
R_AL = E_START * SIG_AL / S_AL
assert bounds(A_AL)[0] < R_AL < bounds(A_AL)[1]

PATH = simpson(L_E, x=U)
MSD = 2 * simpson(LAMBDA1 * L_E, x=U)
COUNT = simpson(R_U, x=U)
count_u = cumulative_trapezoid(R_U, U, initial=0)
path_u = cumulative_trapezoid(L_E, U, initial=0)
MARK_COUNTS = np.array([1.0, np.log(100)])    # leading-order memory 1/e and 1/100
MARK_PATHS = np.interp(MARK_COUNTS, count_u, path_u)
MARK_ENERGY = E_START * np.exp(-np.interp(MARK_COUNTS, count_u, U))

# --- Random walk, collision by collision, with tabulated angles
B_MAX = N_AU**(-1 / 3) / np.sqrt(np.pi)
FREE_PATH = 1 / (N_AU * np.pi * B_MAX**2)
LOG_E = np.linspace(np.log(0.85 * E_END), np.log(E_START), 45)
Y_GRID = np.linspace(0, 1, 241)
TABLE = np.array([cm_angle(B_MAX * Y_GRID**2, np.exp(g), Z_AU, A_AU)
                  for g in LOG_E])


def draw_angle(energy, rng):
    """Uniform point on the disk of impact parameters, bilinear lookup."""
    p = (np.log(energy) - LOG_E[0]) / (LOG_E[1] - LOG_E[0])
    q = rng.random(energy.size)**0.25 * (Y_GRID.size - 1)
    i = np.clip(p.astype(int), 0, LOG_E.size - 2)
    j = np.clip(q.astype(int), 0, Y_GRID.size - 2)
    f, g = p - i, q - j
    return ((1 - f) * ((1 - g) * TABLE[i, j] + g * TABLE[i, j + 1])
            + f * ((1 - g) * TABLE[i + 1, j] + g * TABLE[i + 1, j + 1]))


def walk(with_electrons, marks, seed):
    rng = np.random.default_rng(seed)
    n = HISTORIES
    place, heading = np.zeros((n, 3)), np.zeros((n, 3))
    heading[:, 0] = 1
    energy, path, turning = np.full(n, E_START), np.zeros(n), np.zeros(n)
    crossed = np.zeros(n, bool)
    seen_cos = np.full((len(marks), n), np.nan)
    seen_energy = np.full((len(marks), n), np.nan)
    while True:
        live = np.flatnonzero(energy > E_END)
        if live.size == 0:
            break
        step = rng.exponential(FREE_PATH, live.size)
        for k, mark in enumerate(marks):
            hit = live[(path[live] <= mark) & (path[live] + step > mark)]
            seen_cos[k, hit] = heading[hit, 0]
            seen_energy[k, hit] = energy[hit]
        old = heading[live]
        place[live] += old * step[:, None]
        path[live] += step
        crossed[live] |= place[live, 0] < 0
        e = energy[live]
        if with_electrons:
            e = np.maximum(e - N_AU * electronic(e) * step, 0.9 * E_END)
        loss, cosine = lab_result(draw_angle(e, rng), A_AU)
        side = rng.normal(size=old.shape)     # random azimuth
        side -= np.sum(side * old, axis=1)[:, None] * old
        side /= np.linalg.norm(side, axis=1)[:, None]
        sine = np.sqrt(np.maximum(0, 1 - cosine**2))
        new = cosine[:, None] * old + sine[:, None] * side
        heading[live] = new / np.linalg.norm(new, axis=1)[:, None]
        energy[live] = e * (1 - loss)
        turning[live] += 1 - cosine
    return dict(path=path.mean(), r2=np.mean(np.sum(place**2, axis=1)),
                depth=place[:, 0].mean(),
                depth_err=place[:, 0].std() / np.sqrt(n),
                count=turning.sum() / np.log(E_START / energy).sum(),
                escaped=crossed.mean(), cos=np.nanmean(seen_cos, axis=1)
                if len(marks) else None,
                cos_err=np.nanstd(seen_cos, axis=1) / np.sqrt(n)
                if len(marks) else None,
                energy=np.nanmean(seen_energy, axis=1)
                if len(marks) else None)


elastic = walk(False, MARK_PATHS, 11)
# ln(E) falls by slightly more than x in one collision: a shift of 1-2 percent
assert abs(elastic["count"] / (COUNT / U[-1]) - 1) < 0.03
assert abs(elastic["path"] / PATH - 1) < 0.04
# four standard errors of the sampled mean cosine
assert np.all(abs(elastic["cos"] - np.exp(-MARK_COUNTS))
              < 4 * elastic["cos_err"])
assert np.all(abs((E_START - elastic["energy"]) / (E_START - MARK_ENERGY) - 1)
              < 0.05)
# the diffusion law leaves out terms of relative order 1/R
assert abs(elastic["r2"] / MSD - 1) < 0.10
assert (abs(elastic["depth"] - LAMBDA1[0])
        < 4 * elastic["depth_err"] + 0.04 * LAMBDA1[0])
assert np.sqrt(elastic["r2"]) < 0.25 * elastic["path"]

# --- Electronic stopping: count, path and spread
S_E = electronic(ENERGY)
R_REAL = R_U * S_N / (S_N + S_E)
L_REAL = ENERGY / (N_AU * (S_N + S_E))
PATH_REAL = simpson(L_REAL, x=U)
MSD_REAL = 2 * simpson(LAMBDA1 * L_REAL, x=U)
braked = walk(True, [], 12)
assert abs(braked["path"] / PATH_REAL - 1) < 0.04
# the count is smaller here, so the 1/R terms are larger
assert abs(braked["r2"] / MSD_REAL - 1) < 0.15


def count_with_electrons(energy):
    s, sig = cross_sections(energy, Z_AU, A_AU, N_AU)
    return energy * sig / (s + electronic(energy))


E_ONE = brentq(lambda e: count_with_electrons(e) - 1, 1e4, 3e5, rtol=1e-6)
S_WIDE, SIG_WIDE = cross_sections(E_END, Z_AU, A_AU, N_AU, reach=2.0)


def wavelength(energy):
    mass = M_HE * const.atomic_mass
    return const.h / np.sqrt(2 * mass * energy * const.e) * 1e10


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("mass of He", M_HE, "u", 5)
show("mass of Au", M_AU, "u", 5)
show("mass of Al", M_AL, "u", 4)
show("density of Au, rough", RHO_AU, "g/cm3", 3)
show("atomic density of Au", N_AU, "1/A^3", 3)
show("start energy", E_START, "eV")
show("end energy", E_END, "eV")
show("mass ratio A, Au/He", A_AU)
show("largest fractional loss, Au", 2 / bounds(A_AU)[1], "", 3)
show("lower bound of R, Au", bounds(A_AU)[0])
show("upper bound of R, Au", bounds(A_AU)[1])
show("R, isotropic scattering, Au", R_ISO)
show("R, screened potential, 1000 eV, Au", R_U[0])
show("R, screened potential, 50 eV, Au", R_U[-1])
show("mass ratio A, Al/He", A_AL)
show("lower bound of R, Al", bounds(A_AL)[0], "", 3)
show("upper bound of R, Al", bounds(A_AL)[1], "", 3)
show("R, screened potential, 1000 eV, Al", R_AL, "", 3)
show("screening length, He-Au", A_SCR, "A", 3)
show("largest impact parameter", B_MAX, "A", 3)
show("elastic S at 1000 eV", S_N[0], "eV A^2", 3)
show("sigma1 at 1000 eV", SIGMA1[0], "A^2", 3)
show("L at 1000 eV", L_E[0], "A", 3)
show("lambda1 at 1000 eV", LAMBDA1[0], "A", 3)
show("lambda1 at 50 eV", LAMBDA1[-1], "A", 3)
show("mean atomic spacing N^(-1/3)", N_AU**(-1 / 3), "A", 3)
show("e-foldings, 1000 to 50 eV", U[-1], "", 3)
show("relaxation lengths, 1000 to 50 eV", COUNT, "", 3)
show("energy when leading-order memory is 1/e", MARK_ENERGY[0], "eV", 3)
show("energy when leading-order memory is 1/100", MARK_ENERGY[1], "eV", 3)
show("walk: mean cosine at first mark", elastic["cos"][0], "", 3)
show("walk: mean cosine at second mark", elastic["cos"][1], "", 2)
show("walk: standard error of cosine", elastic["cos_err"][1], "", 1)
show("walk: mean energy at first mark", elastic["energy"][0], "eV", 3)
show("walk: mean energy at second mark", elastic["energy"][1], "eV", 3)
show("walk: count per e-folding", elastic["count"], "", 3)
show("path, formula", PATH, "A", 3)
show("path, walk", elastic["path"], "A", 3)
show("path, walk, converted", elastic["path"] / 10, "nm", 3)
show("rms displacement, formula", np.sqrt(MSD), "A", 3)
show("rms displacement, walk", np.sqrt(elastic["r2"]), "A", 3)
show("rms displacement, walk, converted", np.sqrt(elastic["r2"]) / 10, "nm", 3)
show("rms displacement / path, walk",
     np.sqrt(elastic["r2"]) / elastic["path"], "", 2)
show("mean forward displacement, walk", elastic["depth"], "A", 2)
show("its standard error", elastic["depth_err"], "A", 1)
show("fraction crossing entrance plane", elastic["escaped"], "", 2)
show("electronic S at 1000 eV", S_E[0], "eV A^2", 2)
show("count with electrons, 1000 eV", R_REAL[0], "", 2)
show("count with electrons, 50 eV", R_REAL[-1], "", 2)
show("energy where that count is one", E_ONE, "eV", 2)
show("path with electrons, walk", braked["path"], "A", 3)
show("rms displacement with electrons, walk", np.sqrt(braked["r2"]), "A", 3)
show("fraction crossing, with electrons", braked["escaped"], "", 2)
show("S gain at 50 eV, cutoff doubled",
     100 * (S_WIDE / S_N[-1] - 1), "percent", 2)
show("R at 50 eV, cutoff doubled", E_END * SIG_WIDE / S_WIDE)
show("He wavelength at 1000 eV", wavelength(E_START), "A", 2)
show("He wavelength at 50 eV", wavelength(E_END), "A", 2)
print("done: every assertion held")
```

Output:

```
mass of He: 4.0026 u
mass of Au: 196.97 u
mass of Al: 26.98 u
density of Au, rough: 19.3 g/cm3
atomic density of Au: 0.059 1/A^3
start energy: 1000 eV
end energy: 50 eV
mass ratio A, Au/He: 49.21
largest fractional loss, Au: 0.0781
lower bound of R, Au: 24.61
upper bound of R, Au: 25.62
R, isotropic scattering, Au: 25.27
R, screened potential, 1000 eV, Au: 25.01
R, screened potential, 50 eV, Au: 25.1
mass ratio A, Al/He: 6.741
lower bound of R, Al: 3.37
upper bound of R, Al: 4.44
R, screened potential, 1000 eV, Al: 3.67
screening length, He-Au: 0.12 A
largest impact parameter: 1.45 A
elastic S at 1000 eV: 18.9 eV A^2
sigma1 at 1000 eV: 0.473 A^2
L at 1000 eV: 896 A
lambda1 at 1000 eV: 35.8 A
lambda1 at 50 eV: 5.62 A
mean atomic spacing N^(-1/3): 2.57 A
e-foldings, 1000 to 50 eV: 3
relaxation lengths, 1000 to 50 eV: 75.1
energy when leading-order memory is 1/e: 961 eV
energy when leading-order memory is 1/100: 832 eV
walk: mean cosine at first mark: 0.378
walk: mean cosine at second mark: 0.013
walk: standard error of cosine: 0.005
walk: mean energy at first mark: 961 eV
walk: mean energy at second mark: 832 eV
walk: count per e-folding: 24.6
path, formula: 1.15e+03 A
path, walk: 1.14e+03 A
path, walk, converted: 114 nm
rms displacement, formula: 213 A
rms displacement, walk: 212 A
rms displacement, walk, converted: 21.2 nm
rms displacement / path, walk: 0.19
mean forward displacement, walk: 35 A
its standard error: 1 A
fraction crossing entrance plane: 0.66
electronic S at 1000 eV: 38 eV A^2
count with electrons, 1000 eV: 8.3
count with electrons, 50 eV: 10
energy where that count is one: 7.4e+04 eV
path with electrons, walk: 429 A
rms displacement with electrons, walk: 125 A
fraction crossing, with electrons: 0.5
S gain at 50 eV, cutoff doubled: 2.9 percent
R at 50 eV, cutoff doubled: 25.08
He wavelength at 1000 eV: 0.0045 A
He wavelength at 50 eV: 0.02 A
done: every assertion held
```
